# Magnetic and angular momentum compensation in a GdFeCo-type film

An amorphous GdFeCo film has two sublattices with antiparallel moments: T, the Fe and Co atoms, and R, the Gd ions. The net moment vanishes at a temperature $T_M$ and the net angular momentum at a temperature $T_A$. If the R ions respond linearly to the molecular field, then

$$T_M=\theta_R+\lambda C_R,\qquad T_A=\theta_R+\lambda C_R\,\frac{g_T}{g_R}.$$

This page derives both formulas. It then solves a cell whose R ion has two levels, without linearising, and repeats the calculation with the eight levels of a gadolinium ion.

## Premises and conventions

- $M_T$ and $M_R$ are the positive magnitudes of the sublattice magnetisations. The net magnetisation $M_{net}=M_T-M_R$ is counted positive along the T moment. There is no applied field.
- $n$ is the number of R ions per volume, and $m_T=M_T/n$ is the T moment per R ion.
- The field on an R ion points along the R moment and has magnitude $H=\lambda M_T+wM_R$, with dimensionless $\lambda>0$ and $w\ge 0$. Equations are in SI units.
- The T sublattice is rigid: $M_T$ does not depend on temperature, and R does not act back on it.
- An R ion has angular momentum quantum number $J$ and Landé factor $g_R$. Crystal-field splitting is set to zero.
- The angular momentum density of a sublattice is $M/\gamma$ with $\gamma=g\mu_B/\hbar$. Thus $g_T$ is the factor that enters the equation of motion of the T sublattice.

## The general statement

Let $m$ be the projection of the R ion's angular momentum, in units of $\hbar$, on the axis that makes its moment along the field equal to $g_R\mu_B m$. The levels then have energies $-m\Delta$ with spacing $\Delta=g_R\mu_B\mu_0H$. With $u=\Delta/(k_BT)$, the thermal average is

$$\langle m\rangle=\frac{\sum_m m\,e^{mu}}{\sum_m e^{mu}}.$$

To first order in $u$, this equals $u\sum_m m^2/(2J+1)=J(J+1)u/3$. Multiplication by $n g_R\mu_B$ gives the Curie law

$$M_R=\frac{C_R}{T}\,(\lambda M_T+wM_R),\qquad C_R=\frac{\mu_0 n g_R^2\mu_B^2J(J+1)}{3k_B}.$$

Define $\theta_R=wC_R$ and solve for $M_R$. For $T>\theta_R$,

$$M_R=\frac{\lambda C_R}{T-\theta_R}M_T,\qquad M_{net}=M_T\left[1-\frac{\lambda C_R}{T-\theta_R}\right].$$

The bracket vanishes at $T_M=\theta_R+\lambda C_R$. The magnitude $M_T$ has cancelled.

The angular momentum densities are equal when $M_R/g_R=M_T/g_T$. This requires $\lambda C_R/(T-\theta_R)=g_R/g_T$, which gives the formula for $T_A$. If $g_T>g_R$, then $T_A$ lies above $T_M$, because the R magnetisation has to fall further before the angular momenta balance.

## How the coupling term scales with the ion

Exchange acts on spins. Let the R spin $\mathbf S$ couple antiferromagnetically, with energy constant $K>0$, to the summed mean spin of its T neighbours, whose magnitude is $\Sigma$ in units of $\hbar$. Within a multiplet of fixed $J$, the projection theorem replaces $\mathbf S$ by $(g_R-1)\mathbf J$ when the electron spin factor is taken as 2. For $g_R>1$ the R and T moments are antiparallel, and equating the level spacing to the exchange energy gives

$$\mu_0\lambda M_T=\frac{K\Sigma\,(g_R-1)}{g_R\mu_B},\qquad
\lambda C_R=\frac{K\Sigma\,\mu_B}{3k_B m_T}\,g_R(g_R-1)J(J+1).$$

At fixed $K$, $\Sigma$ and $m_T$, the term $\lambda C_R$ therefore scales as $G=g_R(g_R-1)J(J+1)$.

The term $\theta_R$ comes from exchange between two R spins, so the projection enters twice. At fixed R–R exchange constant and number of R neighbours, it scales as $D=(g_R-1)^2J(J+1)$. The scaling with $G$ thus belongs to $T_M-\theta_R$, and to $T_M$ itself when $\theta_R=0$.

For an f shell that is half filled or more, Hund's rules give $J=L+S$, and the Landé formula reduces to $g_R=1+S/J$. Three shells compare as follows.

| f electrons | $S$ | $L$ | $J$ | $g_R$ | $G$ | $D$ |
|---|---|---|---|---|---|---|
| 7 | 7/2 | 0 | 7/2 | 2 | 31.5 | 15.75 |
| 8 | 3 | 3 | 6 | 3/2 | 31.5 | 10.50 |
| 9 | 5/2 | 5 | 15/2 | 4/3 | 28.3 | 7.083 |

Going from seven to eight f electrons leaves $G$ unchanged and lowers $D$. Under the stated premises, $\lambda C_R$ stays the same, while a positive $\theta_R$ falls.

## Removing the linearisation

Two fractions describe the state of the cell:

$$p=\frac{m_T}{g_R\mu_BJ},\qquad s=\frac{\langle m\rangle}{J}.$$

The first compares the T moment with the saturation moment of the R ion. The second is the R moment as a fraction of its saturation value. Inserting $M_T=ng_R\mu_BJp$ and $M_R=ng_R\mu_BJs$ into the spacing gives

$$u=\frac{3}{J+1}\,\frac{\lambda C_R\,p+\theta_R\,s}{T}.$$

The two compensation conditions become simple values of $s$:

- magnetic compensation: $s=p$;
- angular momentum compensation: $s=\rho p$, with $\rho=g_R/g_T$.

It remains to insert the thermal average of the chosen ion.

## The smallest cell: an R ion with two levels

A single level has a thermal moment that does not change with temperature, so the smallest useful ion has two levels. Take $J=1/2$ and $m=\pm 1/2$. The average is $\langle m\rangle=\tfrac12\tanh(u/2)$, hence

$$s=\tanh\!\left(\frac{\lambda C_R\,p+\theta_R\,s}{T}\right).$$

The temperature that belongs to a given $s$ follows by inversion:

$$T(s)=\frac{\lambda C_R\,p+\theta_R\,s}{\operatorname{artanh}s}.$$

Both $1/\operatorname{artanh}s$ and $s/\operatorname{artanh}s$ decrease with $s$. The R moment therefore falls as the temperature rises, and each compensation condition is met at one temperature at most. Setting $s=p$ and $s=\rho p$ gives

$$T_M=(\theta_R+\lambda C_R)\,\frac{p}{\operatorname{artanh}p},\qquad
T_A=\left(\theta_R+\frac{\lambda C_R}{\rho}\right)\frac{\rho p}{\operatorname{artanh}(\rho p)}.$$

Each formula is the linear result multiplied by $f_2(s)=s/\operatorname{artanh}s$, taken at the value of $s$ where compensation occurs. For small $s$,

$$f_2(s)=1-\frac{s^2}{3}+\dots$$

The general statement is recovered in the limit $p\to0$. For $0<p<1$ the factor is below 1, so the linear formula overestimates $T_M$.

The factor at $T_M$ contains neither $\lambda$ nor $\theta_R$. A weaker coupling lowers $T_M$ but leaves its ratio to the linear value unchanged. The linear formula for $T_M$ thus needs a T moment that is small compared with the saturation moment of the R ion. Weak coupling alone does not provide this.

## Parameters of a GdFeCo-type cell

The numbers below belong to a model cell with one Gd ion and three T atoms. The Gd ion is assigned a half-filled 4f shell, so $J=7/2$ and $g_R=2$. The remaining parameters are assumed:

- a moment of 1.5 $\mu_B$ per T atom;
- a level spacing $\Delta_T=$ 13 meV produced by the T sublattice alone;
- $\theta_R=$ 20 K;
- $g_T=$ 2.2.

The T moment per Gd ion is 4.50 $\mu_B$, and the saturation moment of the ion is 7 $\mu_B$. Therefore $p=$ 0.643. The spacing fixes the coupling term through the Curie law:

$$\lambda C_R=\frac{J(J+1)\,\Delta_T}{3k_B}\,\frac{g_R\mu_B}{m_T}.$$

This gives $\lambda C_R=$ 352.0 K. The linear formulas then yield $T_M=$ 372.0 K and $T_A=$ 407.2 K.

The two-level cell is given the same $p$, $\rho$, $\lambda C_R$ and $\theta_R$. With $g_R=2$ its R ion saturates at 1 $\mu_B$, so its T moment is 0.643 $\mu_B$ per ion. Its closed formulas give $T_M=$ 313.4 K and $T_A=$ 355.6 K.

## The gadolinium ion with eight levels

For $J=7/2$ the eight values of $m$ can be written as

$$m=\pm\tfrac12\pm1\pm2,$$

where each choice of signs gives one level. The partition function therefore factorises into three two-level factors:

$$\sum_m e^{mu}=8\cosh\frac u2\,\cosh u\,\cosh 2u.$$

Its logarithmic derivative is the average projection

$$\langle m\rangle=\tfrac12\tanh\frac u2+\tanh u+2\tanh 2u.$$

The slope at $u=0$ is $\tfrac14+1+4=\tfrac{21}{4}$, which equals $J(J+1)/3$ as the Curie law requires.

Let $u(s)$ be the solution of $\langle m\rangle=7s/2$. Because $3/(J+1)=2/3$,

$$T(s)=\frac23\,\frac{\lambda C_R\,p+\theta_R\,s}{u(s)}.$$

Each $\tanh(au)/u$ with $a>0$ decreases with $u$, so $s/u(s)$ decreases with $s$. As in the two-level cell, the R moment falls as the temperature rises. The compensation temperatures are

$$T_M=(\theta_R+\lambda C_R)\,f_8(p),\qquad
T_A=\left(\theta_R+\frac{\lambda C_R}{\rho}\right)f_8(\rho p),\qquad
f_8(s)=\frac{2s}{3u(s)}.$$

The structure is that of the two-level cell, with a different factor. The expansion of the average, $\langle m\rangle=\tfrac{21}{4}u-\tfrac{91}{16}u^3+\dots$, gives

$$f_8(s)=1-\frac{13}{27}s^2+\dots$$

The leading coefficient is larger than the $1/3$ of the doublet. At small $p$ the eight-level ion therefore departs further from the linear formula at the same $p$.

For the model cell, magnetic compensation occurs at $u=$ 0.556. The energy of the outermost level is then $Ju=$ 1.95 times $k_BT$ below the centre of the multiplet. This exceeds 1, so the first-order expansion in the field is not justified there.

## Comparison with the general statement

The next table lists the ratio of $T_M$ to its linear value $\theta_R+\lambda C_R$. It applies to every $\lambda>0$ and $\theta_R\ge0$ under the premises above.

| $p$ | linear formula | two levels, $f_2$ | eight levels, $f_8$ |
|---|---|---|---|
| 0.1 | 1 | 0.997 | 0.995 |
| 0.3 | 1 | 0.969 | 0.955 |
| 0.643 (model cell) | 1 | 0.843 | 0.771 |
| 0.9 | 1 | 0.611 | 0.445 |

In temperatures, the model cell gives the following values. Differences are taken before rounding.

| Calculation | $T_M$ (K) | $T_A$ (K) | $T_A-T_M$ (K) |
|---|---|---|---|
| linear formula | 372.0 | 407.2 | 35.2 |
| two levels | 313.4 | 355.6 | 42.2 |
| eight levels | 286.8 | 332.3 | 45.5 |

Saturation lowers both temperatures but widens the gap in this cell. The reason lies in the arguments of the factors. With $g_T>g_R$, angular momentum compensates at the smaller R polarisation $\rho p$, where the factor is closer to 1. The ratio $T_A/T_M$ is consequently larger than in the linear formula.

## Between the two temperatures

For $g_T>g_R$ and $T_M<T<T_A$, the R polarisation satisfies $\rho p<s<p$. The net moment then follows the T sublattice, while the net angular momentum has the sign of the R contribution. With both quantities counted positive for the T contribution, the effective gyromagnetic ratio

$$\gamma_{eff}=\frac{M_T-M_R}{M_T/\gamma_T-M_R/\gamma_R}$$

is negative in this interval. It vanishes at $T_M$ and diverges at $T_A$.

The eight-level cell at 300 K lies inside the interval. Solving its self-consistency condition gives $s=$ 0.625. Per Gd ion, the net moment is 0.124 $\mu_B$ and the net angular momentum is −0.142 $\hbar$. The opposite signs confirm the negative ratio.

## When magnetic compensation exists

The linear formula returns a $T_M$ for any $M_T$. The cells with two and eight levels add a condition. At $T>0$ the polarisation $s$ stays below 1, and it approaches 1 as $T\to0$. Magnetic compensation at a positive temperature therefore requires $p<1$, which means

$$m_T<g_R\mu_BJ.$$

Now let the composition vary while the moment per T atom keeps its assumed value. With $r$ T atoms per Gd ion, the condition is $r\times$ 1.5 $<7$. The Gd fraction $1/(1+r)$ must then exceed 17.6 % of all atoms. The model cell, with one Gd ion among four atoms, meets this condition.

To estimate the compensation temperatures of a film within this model:

1. Find $p$ from the moments. If $p\ge1$, there is no magnetic compensation at a positive temperature.
2. Compute the linear values from $\lambda C_R$, $\theta_R$ and $g_T/g_R$.
3. Multiply $T_M$ by $f_8(p)$ and, for $\rho p<1$, $T_A$ by $f_8(\rho p)$.